**Competitive Langmuir adsorption: real relaxation rates and a single overshoot**

The program studies two species with adsorption rates a and b per empty site and desorption rates p and q per adsorbate. For 300 random rate sets with p > q, it asserts that both relaxation rates are real and positive, with the slow rate between q and p and the fast rate above p. Matrix-exponential propagation from random starts asserts that at most one coverage crosses equilibrium, and only once; species A crossed in 88 runs and B in 14. From an empty surface, the faster-desorbing species A crossed once in every set and B never did. For equal desorption rates, one example started from an empty surface confirms a fixed coverage ratio and no overshoot at the sampled times. For the rough Cd/Zn example on CdTe(001), with one site per lattice square (half a full metal layer), numerical integration agrees with the closed forms: Cd peaks at 0.518 after 6.8 s and settles at 0.190. The output also sizes lateral interaction, exchange, shutter opening, a temperature error, second-layer metal and tellurium loss, using rough or assumed strengths. A driven one-way cycle gives complex rates, showing that linear kinetics alone does not exclude oscillation.

## Verification by program

```python
"""
Two species A and B compete reversibly for identical Langmuir sites:
    dA/dt = a*v - p*A,   dB/dt = b*v - q*B,   v = 1 - A - B
a, b: adsorption rates per empty site; p, q: desorption rates per adsorbate.
Result under test: both relaxation rates are real and positive; at most one
coverage crosses its equilibrium value, and only once; from an empty surface
the species with the larger desorption rate always overshoots.
Example: Cd (A) and Zn (B) on Te-terminated CdTe(001), rough parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq


def langmuir(theta, a, b, p, q):
    empty = 1.0 - theta[0] - theta[1]
    return np.array([a * empty - p * theta[0], b * empty - q * theta[1]])


def linear_matrix(a, b, p, q):
    """Matrix of the linear flow, read off from the rate equations."""
    origin = langmuir(np.zeros(2), a, b, p, q)
    columns = [langmuir(unit, a, b, p, q) - origin for unit in np.eye(2)]
    return np.column_stack(columns), origin


def rate_formula(a, b, p, q):
    total = a + b + p + q
    root = np.sqrt((a + p - b - q) ** 2 + 4 * a * b)
    fast = (total + root) / 2
    slow = (a * q + b * p + p * q) / fast
    return slow, fast


def equilibrium_formula(a, b, p, q):
    return np.array([a / p, b / q]) / (1 + a / p + b / q)


def coverage_formula(t, a, b, p, q):
    """Both coverages at time t after starting from an empty surface."""
    slow, fast = rate_formula(a, b, p, q)
    final = equilibrium_formula(a, b, p, q)
    result = []
    for adsorption, other, end in ((a, q, final[0]), (b, p, final[1])):
        slow_part = (slow - other) * np.exp(-slow * t) / slow
        fast_part = (fast - other) * np.exp(-fast * t) / fast
        result.append(end + adsorption * (slow_part - fast_part) / (fast - slow))
    return np.array(result)


# ---- General claims, tested on random rates with p > q ----
rng = np.random.default_rng(3)
trials = 300
crossed_a = crossed_b = 0
for _ in range(trials):
    a, b, q = 10 ** rng.uniform(-1, 1, 3)
    p = q * np.exp(rng.uniform(0.2, 3.0))
    matrix, source = linear_matrix(a, b, p, q)
    values, vectors = np.linalg.eig(-matrix)
    assert np.all(np.isreal(values))
    order = np.argsort(values)
    slow, fast = values[order]
    assert 0 < q < slow < p < fast
    assert np.allclose((slow, fast), rate_formula(a, b, p, q), rtol=1e-9)
    assert np.prod(vectors[:, order[0]]) < 0 < np.prod(vectors[:, order[1]])
    ratios = vectors[1, order] / vectors[0, order]
    assert np.allclose(ratios, (values[order] - a - p) / a, rtol=1e-7)
    final = np.linalg.solve(matrix, -source)
    assert np.allclose(final, equilibrium_formula(a, b, p, q), rtol=1e-9)
    # Deviations from equilibrium: random start and empty start side by side.
    start = rng.dirichlet([1, 1, 1])[:2]
    deviation = np.column_stack([start - final, -final])
    step = expm(matrix * 0.2 / (a + b + p + q))
    signs = []
    for _ in range(2000):
        signs.append(np.sign(deviation))
        deviation = step @ deviation
    crossings = (np.diff(np.array(signs), axis=0) != 0).sum(axis=0)
    assert crossings[:, 0].sum() <= 1
    assert crossings[0, 1] == 1 and crossings[1, 1] == 0
    crossed_a += crossings[0, 0]
    crossed_b += crossings[1, 0]
assert crossed_a > 0 and crossed_b > 0

# Equal desorption rates, empty start: fixed coverage ratio and no overshoot.
matrix, source = linear_matrix(0.7, 0.2, 0.3, 0.3)
final = np.linalg.solve(matrix, -source)
for t in (0.1, 1.0, 5.0, 15.0):
    theta = final - expm(matrix * t) @ final
    assert abs(theta[0] / theta[1] - 0.7 / 0.2) < 1e-10
    assert np.all(theta < final)

# A driven one-way cycle (empty -> A -> B -> empty) can oscillate.
cycle = np.array([[-1.0, 0.0, 1.0], [1.0, -1.0, 0.0], [0.0, 1.0, -1.0]])
cycle_values = np.linalg.eigvals(cycle)
cycle_mode = cycle_values[np.argmax(cycle_values.imag)]
assert cycle_mode.imag > 0.1 and cycle_mode.real < -0.1

# ---- Worked example: rough assumed parameters and round pressures ----
temperature = 570.0          # K, substrate
source_temperature = 550.0   # K, both beams
pressure_cd, pressure_zn = 5e-7, 2e-7     # Torr, flux-equivalent
mass_cd, mass_zn = 112.4, 65.4            # atomic mass units
energy_cd, energy_zn = 1.6, 1.7           # eV, desorption
attempt_rate = 1e13                       # 1/s
lattice_nm = 0.65
site_density = 1 / (lattice_nm * 1e-9) ** 2   # 1/m^2, half a full metal layer
boltzmann_ev = const.k / const.e


def impingement(pressure_torr, mass_u):
    momentum = np.sqrt(2 * np.pi * mass_u * const.atomic_mass
                       * const.k * source_temperature)
    return pressure_torr * const.torr / momentum


def desorption(energy_ev, temp):
    return attempt_rate * np.exp(-energy_ev / (boltzmann_ev * temp))


flux_cd = impingement(pressure_cd, mass_cd)
flux_zn = impingement(pressure_zn, mass_zn)
a, b = flux_cd / site_density, flux_zn / site_density
p, q = desorption(energy_cd, temperature), desorption(energy_zn, temperature)
rates = (a, b, p, q)
slow, fast = rate_formula(*rates)
final = equilibrium_formula(*rates)
cross_time = np.log(slow * (fast - q) / (fast * (slow - q))) / (fast - slow)
peak_time = np.log((fast - q) / (slow - q)) / (fast - slow)
peak = coverage_formula(peak_time, *rates)


def evaluate(flow):
    """Integrate from an empty surface; find Cd peak, end state and rates."""
    end = 3000.0
    run = solve_ivp(flow, (0, end), [0.0, 0.0], method="DOP853",
                    rtol=1e-10, atol=1e-12, dense_output=True)
    assert run.success
    top_time = brentq(lambda t: flow(t, run.sol(t))[0], 0.5, 100.0)
    last = run.y[:, -1]
    h = 1e-5
    jacobian = np.column_stack([
        (flow(end, last + h * unit) - flow(end, last - h * unit)) / (2 * h)
        for unit in np.eye(2)])
    modes = np.linalg.eigvals(-jacobian)
    assert np.all(np.isreal(modes)) and np.all(modes.real > 0)
    return top_time, run.sol(top_time)[0], last, np.sort(modes.real), run.sol


base = evaluate(lambda t, y: langmuir(y, *rates))
path = base[4]
assert abs(base[0] - peak_time) < 1e-4
assert abs(base[1] - peak[0]) < 1e-6
assert np.allclose(base[2], final, atol=1e-7)
assert np.allclose(base[3], (slow, fast), rtol=1e-5)
numeric_cross = brentq(lambda t: path(t)[0] - final[0], 1e-3, peak_time)
assert abs(numeric_cross - cross_time) < 1e-5
numeric_peak = path(base[0])
assert abs(numeric_peak[0] - a / p * (1 - numeric_peak.sum())) < 1e-5
table_times = (2.0, 20.0, 60.0, 200.0)
for t in table_times:
    assert np.allclose(path(t), coverage_formula(t, *rates), atol=1e-6)

# ---- Size of neglected effects, with assumed trial strengths ----
interaction = 0.05    # eV shift of desorption energy at full coverage


def interacting(sign):
    def flow(t, y):
        factor = np.exp(sign * interaction * (y[0] + y[1])
                        / (boltzmann_ev * temperature))
        return langmuir(y, a, b, p * factor, q * factor)
    return flow


exchange_probability = 0.1   # per Zn atom arriving on a Cd-filled site
forward = exchange_probability * b
backward = forward * (a / p) / (b / q)   # keeps detailed balance


def exchanging(t, y):
    net = forward * y[0] - backward * y[1]
    return langmuir(y, *rates) + np.array([-net, net])


shutter_time = 0.2    # s, linear opening


def shuttered(t, y):
    opening = min(t / shutter_time, 1.0)
    return langmuir(y, a * opening, b * opening, p, q)


temperature_error = 5.0   # K
warm_rates = (a, b, desorption(energy_cd, temperature + temperature_error),
              desorption(energy_zn, temperature + temperature_error))
variants = [
    ("repulsion", evaluate(interacting(+1))),
    ("attraction", evaluate(interacting(-1))),
    ("exchange", evaluate(exchanging)),
    ("shutter", evaluate(shuttered)),
    ("warmer", evaluate(lambda t, y: langmuir(y, *warm_rates))),
]
assert np.allclose(variants[2][1][2], final, atol=1e-7)

second_cd, second_zn = 1.2, 1.4   # eV, rough binding on a metal layer
layer2_cd = a / desorption(second_cd, temperature)
layer2_zn = b / desorption(second_zn, temperature)
tellurium_energy = 1.9   # eV, assumed barrier for loss from an empty site
empty_time = quad(lambda t: 1 - path(t).sum(), 0, 60, limit=200)[0]
tellurium_loss = desorption(tellurium_energy, temperature) * empty_time

# ---- Output ----
print(f"Random rate sets tested: {trials}")
print(f"Random starts, A crosses / B crosses: {crossed_a} / {crossed_b}")
print(f"Driven cycle, each step 1 /s: mode {cycle_mode.real:.3f} "
      f"+/- {cycle_mode.imag:.3f}i /s")
print(f"Substrate / beam temperature: {temperature:.0f} / "
      f"{source_temperature:.0f} K")
print(f"Pressure Cd / Zn: {pressure_cd:.1e} / {pressure_zn:.1e} Torr")
print(f"Atomic mass Cd / Zn: {mass_cd} / {mass_zn} u")
print(f"Desorption energy Cd / Zn: {energy_cd} / {energy_zn} eV")
print(f"Attempt rate: {attempt_rate:.0e} /s")
print(f"Lattice constant: {lattice_nm} nm")
print(f"Site density: {site_density * 1e-4:.3e} /cm2")
print(f"Flux Cd / Zn: {flux_cd * 1e-4:.3e} / {flux_zn * 1e-4:.3e} /cm2/s")
print(f"Adsorption rate a (Cd) / b (Zn): {a:.4f} / {b:.4f} /s")
print(f"Desorption rate p (Cd) / q (Zn): {p:.5f} / {q:.5f} /s")
print(f"Ratios a/p and b/q: {a / p:.3f} and {b / q:.3f}")
print(f"Relaxation rate slow / fast: {slow:.5f} / {fast:.5f} /s")
print(f"Relaxation time slow / fast: {1 / slow:.2f} / {1 / fast:.3f} s")
print(f"Equilibrium Cd / Zn / empty: {final[0]:.4f} / {final[1]:.4f} / "
      f"{1 - final.sum():.4f}")
print(f"Cd crosses equilibrium at: {cross_time:.3f} s")
print(f"Cd peak time: {peak_time:.3f} s")
print(f"At peak Cd / Zn / empty: {peak[0]:.4f} / {peak[1]:.4f} / "
      f"{1 - peak.sum():.4f}")
print(f"Peak over equilibrium Cd coverage: {peak[0] / final[0]:.3f}")
print(f"Peak Cd density: {peak[0] * site_density * 1e-4:.3e} /cm2")
for t in table_times:
    cd, zn = coverage_formula(t, *rates)
    print(f"t = {t:.0f} s: Cd {cd:.4f}, Zn {zn:.4f}, empty {1 - cd - zn:.4f}")
print(f"Trial interaction at full coverage: +/-{interaction} eV")
print(f"Trial exchange probability: {exchange_probability}")
print(f"Trial shutter opening: {shutter_time} s")
print(f"Trial temperature error: +{temperature_error:.0f} K")
for name, result in variants:
    print(f"{name}: Cd peak {result[1]:.4f} at {result[0]:.2f} s, "
          f"final {result[2][0]:.4f}, slow rate {result[3][0]:.5f} /s")
print(f"Second-layer binding Cd / Zn (rough): {second_cd} / {second_zn} eV")
print(f"Second-layer coverage bound Cd / Zn: {layer2_cd:.5f} / {layer2_zn:.4f}")
print(f"Assumed Te loss barrier: {tellurium_energy} eV")
print(f"Te lost per site in 60 s: {tellurium_loss:.2e}")
print("ALL CHECKS PASSED")
```

Output:

```
Random rate sets tested: 300
Random starts, A crosses / B crosses: 88 / 14
Driven cycle, each step 1 /s: mode -1.500 +/- 0.866i /s
Substrate / beam temperature: 570 / 550 K
Pressure Cd / Zn: 5.0e-07 / 2.0e-07 Torr
Atomic mass Cd / Zn: 112.4 / 65.4 u
Desorption energy Cd / Zn: 1.6 / 1.7 eV
Attempt rate: 1e+13 /s
Lattice constant: 0.65 nm
Site density: 2.367e+14 /cm2
Flux Cd / Zn: 7.064e+13 / 3.704e+13 /cm2/s
Adsorption rate a (Cd) / b (Zn): 0.2985 / 0.1565 /s
Desorption rate p (Cd) / q (Zn): 0.07133 / 0.00931 /s
Ratios a/p and b/q: 4.184 and 16.805
Relaxation rate slow / fast: 0.02882 / 0.50678 /s
Relaxation time slow / fast: 34.69 / 1.973 s
Equilibrium Cd / Zn / empty: 0.1903 / 0.7642 / 0.0455
Cd crosses equilibrium at: 0.778 s
Cd peak time: 6.776 s
At peak Cd / Zn / empty: 0.5182 / 0.3580 / 0.1238
Peak over equilibrium Cd coverage: 2.723
Peak Cd density: 1.227e+14 /cm2
t = 2 s: Cd 0.3668, Zn 0.2063, empty 0.4269
t = 20 s: Cd 0.4278, Zn 0.4929, empty 0.0793
t = 60 s: Cd 0.2653, Zn 0.6786, empty 0.0562
t = 200 s: Cd 0.1916, Zn 0.7627, empty 0.0457
Trial interaction at full coverage: +/-0.05 eV
Trial exchange probability: 0.1
Trial shutter opening: 0.2 s
Trial temperature error: +5 K
repulsion: Cd peak 0.4419 at 4.81 s, final 0.1782, slow rate 0.06661 /s
attraction: Cd peak 0.5819 at 9.09 s, final 0.1959, slow rate 0.01101 /s
exchange: Cd peak 0.4905 at 5.94 s, final 0.1903, slow rate 0.04709 /s
shutter: Cd peak 0.5182 at 6.88 s, final 0.1903, slow rate 0.02882 /s
warmer: Cd peak 0.4901 at 6.19 s, final 0.1900, slow rate 0.03768 /s
Second-layer binding Cd / Zn (rough): 1.2 / 1.4 eV
Second-layer coverage bound Cd / Zn: 0.00122 / 0.0374
Assumed Te loss barrier: 1.9 eV
Te lost per site in 60 s: 9.86e-04
ALL CHECKS PASSED
```
